# Dunlap's Robust Density Fitting: Bilinear Error and the Coulomb-Metric Collapse

## Two errors from one set of coefficients

In a Hartree–Fock calculation on LiF, the valence density repels itself with $(\sigma|\sigma)=51.4155\ E_h$. Replacing $\sigma$ by a fit made in the overlap metric gives a value that is too large by $17565\ \mu E_h$ (46.1 kJ/mol). A different combination of integrals, using the same fit coefficients, gives a value that is too small by only $96\ \mu E_h$ (0.25 kJ/mol). The fitted density has not improved. What has changed is the order in which its defect enters the energy.

## Definitions

Let $\rho$ and $\sigma$ be real charge distributions, such as products of orbitals or sums of such products. In atomic units their Coulomb repulsion is

$$(\rho|\sigma)=\iint\frac{\rho(\mathbf r)\,\sigma(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .$$

This form is linear in each argument and symmetric. All integrals used below are assumed finite. A self-repulsion $(\rho|\rho)$ is twice the classical electrostatic energy of $\rho$.

Let $\tilde\rho$ and $\tilde\sigma$ be approximations to the two distributions, with residuals

$$\Delta\rho=\rho-\tilde\rho,\qquad \Delta\sigma=\sigma-\tilde\sigma .$$

The simple estimate of $(\rho|\sigma)$ is $S=(\tilde\rho|\tilde\sigma)$. An error always means the unfitted value minus the estimate, so a positive error means that the estimate is too small.

## What a metric determines

Write $\tilde\rho=\sum_P c_P P$ with linearly independent auxiliary functions $P$. A metric is a symmetric, positive definite kernel $g$. The fit minimizes

$$F(c)=\langle\Delta\rho|g|\Delta\rho\rangle
=\langle\rho|g|\rho\rangle-2\sum_P c_P\langle P|g|\rho\rangle+\sum_{PQ}c_Pc_Q\langle P|g|Q\rangle .$$

Setting $\partial F/\partial c_P=0$ and dividing by two gives

$$\sum_Q\langle P|g|Q\rangle c_Q=\langle P|g|\rho\rangle
\quad\Longleftrightarrow\quad \langle P|g|\Delta\rho\rangle=0 .$$

The matrix on the left is positive definite, so the solution is the unique minimum. The residual is orthogonal to every auxiliary function in the metric $g$. This does not in general make it orthogonal in another metric.

The overlap metric has $g=\delta(\mathbf r-\mathbf r')$, and the Coulomb metric has $g=1/|\mathbf r-\mathbf r'|$. Whichever is used for fitting, the quantity wanted at the end is a Coulomb integral.

## Why the simple estimate has a linear error

Insert $\rho=\tilde\rho+\Delta\rho$ and $\sigma=\tilde\sigma+\Delta\sigma$ into the unfitted integral:

$$(\rho|\sigma)=(\tilde\rho|\tilde\sigma)+(\Delta\rho|\tilde\sigma)+(\tilde\rho|\Delta\sigma)+(\Delta\rho|\Delta\sigma).$$

Hence

$$(\rho|\sigma)-S=(\Delta\rho|\tilde\sigma)+(\tilde\rho|\Delta\sigma)+(\Delta\rho|\Delta\sigma).\tag{1}$$

The first two terms are each a small residual in the potential of a full-sized density.

## Derivation of the robust estimate

The linear terms can be removed without computing the four-centre integral $(\rho|\sigma)$. The available integrals contain at least one fitted density, so take

$$R=a(\tilde\rho|\sigma)+b(\rho|\tilde\sigma)+c(\tilde\rho|\tilde\sigma).$$

Expressing the fitted densities through the residuals gives

$$\begin{aligned}
(\tilde\rho|\sigma)&=(\rho|\sigma)-(\Delta\rho|\sigma),\\
(\rho|\tilde\sigma)&=(\rho|\sigma)-(\rho|\Delta\sigma),\\
(\tilde\rho|\tilde\sigma)&=(\rho|\sigma)-(\Delta\rho|\sigma)-(\rho|\Delta\sigma)+(\Delta\rho|\Delta\sigma).
\end{aligned}$$

Collecting equal terms,

$$R=(a+b+c)(\rho|\sigma)-(a+c)(\Delta\rho|\sigma)-(b+c)(\rho|\Delta\sigma)+c(\Delta\rho|\Delta\sigma).$$

For arbitrary densities and residuals, a perfect fit must return the unfitted value, which requires $a+b+c=1$. The linear terms vanish if $a+c=0$ and $b+c=0$. Subtracting these two conditions in turn from the first gives $b=1$ and $a=1$, and then $c=-1$. Within this trial form the answer is therefore unique:

$$R=(\tilde\rho|\sigma)+(\rho|\tilde\sigma)-(\tilde\rho|\tilde\sigma).\tag{2}$$

This is Dunlap's robust formula. The remaining term has coefficient $c=-1$, so

$$(\rho|\sigma)-R=(\Delta\rho|\Delta\sigma).\tag{3}$$

The error is bilinear: it is linear in each residual separately, and scaling both by $s$ scales it by $s^2$. No fitting equation was used in deriving (3), so it holds for any metric, and also for constrained, truncated or guessed coefficients. The metric affects the size of the residuals but not the form of the error.

The integrals in (2) must themselves be accurate. If $(P|\rho)$ is computed with an error $\delta_P$, the term $(\rho|\tilde\sigma)$ acquires an error $\sum_P\delta_P c^\sigma_P$, where $c^\sigma$ are the coefficients of $\tilde\sigma$. This is linear in $\delta$, and the robust formula does not remove it.

## Sign and size of the error

With $\hat f(\mathbf k)=\int f(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d\mathbf r$, the Fourier form of the Coulomb kernel gives

$$(f|f)=\int\frac{d\mathbf k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,|\hat f(\mathbf k)|^2\ \ge 0 .$$

For $\rho=\sigma$ and equal fits, (3) becomes $(\rho|\rho)-R=(\Delta\rho|\Delta\rho)\ge0$. The robust self-repulsion is then a lower bound to the unfitted one.

For two different densities the error can have either sign. Since $(\Delta\rho-x\Delta\sigma|\Delta\rho-x\Delta\sigma)\ge0$ for every real $x$, the discriminant of this quadratic in $x$ cannot be positive. Therefore

$$|(\Delta\rho|\Delta\sigma)|\le\sqrt{(\Delta\rho|\Delta\rho)(\Delta\sigma|\Delta\sigma)}.\tag{4}$$

## Collapse in the Coulomb metric

Subtracting $S$ from (2) and grouping terms gives

$$R-S=\bigl[(\rho|\tilde\sigma)-(\tilde\rho|\tilde\sigma)\bigr]+\bigl[(\tilde\rho|\sigma)-(\tilde\rho|\tilde\sigma)\bigr]
=(\Delta\rho|\tilde\sigma)+(\tilde\rho|\Delta\sigma).\tag{5}$$

Suppose both densities are fitted in the Coulomb metric, without constraints, in the same auxiliary space. Then $(P|\Delta\rho)=(P|\Delta\sigma)=0$ for every $P$. Both $\tilde\rho$ and $\tilde\sigma$ are combinations of these $P$, so both terms in (5) vanish and $R=S$.

Define $G_{PQ}=(P|Q)$ and $b^\rho_P=(P|\rho)$. The fits are $c^\rho=G^{-1}b^\rho$ and $c^\sigma=G^{-1}b^\sigma$, and since $G$ is symmetric,

$$R=S=(c^\rho)^TG\,c^\sigma=(b^\rho)^TG^{-1}b^\sigma .\tag{6}$$

This is the usual simple formula. Its error is still $(\Delta\rho|\Delta\sigma)$.

The conditions matter. For coefficients of any origin, define the Coulomb equation residual $r^\rho=b^\rho-Gc^\rho$, whose elements are $r^\rho_P=(P|\Delta\rho)$. Equation (5) becomes

$$R-S=(c^\sigma)^Tr^\rho+(c^\rho)^Tr^\sigma .\tag{7}$$

Here all vectors refer to the full auxiliary set, with zeros for functions omitted from a particular fit. Two changes to the Coulomb fit make the right-hand side non-zero in general.

**Charge constraint.** Let $q_P=\int P\,d\mathbf r$ and require $q^Tc=N$, the charge of the target. Making $\tfrac12(\Delta\rho|\Delta\rho)-\lambda(q^Tc-N)$ stationary gives $Gc-b-\lambda q=0$, so $r=-\lambda q$. Because $q^Tc^\sigma=N_\sigma$ and $q^Tc^\rho=N_\rho$, (7) gives

$$R-S=-\lambda_\rho N_\sigma-\lambda_\sigma N_\rho .\tag{8}$$

**Different domains.** Let $\rho$ be fitted in the full space and $\sigma$ in a subspace. Then $(\Delta\rho|\tilde\sigma)=0$, because $\tilde\sigma$ lies in the full space. The other term, $(\tilde\rho|\Delta\sigma)$, generally survives, because $\Delta\sigma$ is orthogonal only to the subspace.

## Numbers for LiF

The molecule has a chosen bond length of 3.0 bohr and is treated by restricted Hartree–Fock in the def2-SVP basis. Here $\rho$ is the density of the two lowest orbitals (core, 4 electrons) and $\sigma$ that of the other four occupied orbitals (valence, 8 electrons). The reference values are unfitted integrals in the same orbital basis, $(\rho|\sigma)=24.4245\ E_h$ and $(\sigma|\sigma)=51.4155\ E_h$. The errors therefore measure density fitting alone. They do not include electron correlation or the incompleteness of the orbital basis.

The auxiliary set is deliberately modest. Its Gaussian exponents are $0.1\times3^k$ on Li and $0.2\times3^k$ on F, in bohr$^{-2}$, with $k=0,1,\dots$ for each angular momentum. There are 8, 4 and 3 exponents for s, p and d functions on Li, and 10, 5 and 5 on F, which makes 85 functions.

The short-range metric is $\mathrm{erfc}(\omega r)/r$, with $r$ the distance between the two points and $\omega=1$ bohr$^{-1}$. In the row "domain", the core is fitted with all functions and the valence density with those on F only. Errors are in $\mu E_h$.

| Fit | $S$, $(\rho\vert\sigma)$ | $R$, $(\rho\vert\sigma)$ | $S$, $(\sigma\vert\sigma)$ | $R$, $(\sigma\vert\sigma)$ |
|---|---:|---:|---:|---:|
| Overlap | 9120 | −6.2 | −17565 | 96.2 |
| Short-range | −805 | 6.8 | −14591 | 87.6 |
| Coulomb | 9.4 | 9.4 | 80.4 | 80.4 |
| Coulomb, charge | 60.9 | 9.4 | 1051 | 80.4 |
| Coulomb, domain | 24442 | 9.4 | 498 | 498 |

**Overlap metric.** For the valence self-repulsion, (1) reads $2(\Delta\sigma|\tilde\sigma)+(\Delta\sigma|\Delta\sigma)$. The second term is the robust error, 96 $\mu E_h$, so the linear part is $-17565-96=-17661\ \mu E_h$. The quadratic term can also be obtained directly, by integrating the residual density times its own electrostatic potential on a real-space grid. With 27160 points this gives 96.3 $\mu E_h$.

For the core–valence integral, (4) limits the robust error to 94 $\mu E_h$ in magnitude. The actual error is $-6.2\ \mu E_h$. It is smaller in magnitude than the Coulomb-fit error of 9.4 $\mu E_h$, which is possible because the Coulomb fit minimizes each self-repulsion $(\Delta\rho|\Delta\rho)$, not the mixed quantity $(\Delta\rho|\Delta\sigma)$.

**Charge constraint.** The unconstrained Coulomb fit gives the valence density a charge of 8.00035 electrons. Enforcing the correct charges requires $\lambda_\rho=23.895$ and $\lambda_\sigma=-60.656\ \mu E_h$ per electron. Equation (8) then gives

$$R-S=-(23.895)(8)-(-60.656)(4)=51.5\ \mu E_h ,$$

which is the difference between 60.9 and 9.4 in the table. For the valence self-repulsion, correcting the charge makes the simple error about 13 times larger, while the robust error is unchanged at the digits shown. A correct fitted charge is therefore no substitute for Coulomb orthogonality.

**Different domains.** The simple core–valence error rises to 24442 $\mu E_h$, but the robust error stays at 9.4 $\mu E_h$. The reason is that restricting the valence fit changes $\Delta\sigma$ by a combination of auxiliary functions, and the fully fitted core residual is Coulomb-orthogonal to all of them. In the valence self-repulsion both fits use the same F-only space, so $R=S$ again. The error rises from 80.4 to 498 $\mu E_h$ because the functions on Li are missing. Removing functions from a Coulomb fit can never lower this error, since a minimum over part of a space cannot lie below the minimum over all of it. How much the error rises depends on which functions are removed, not only on how many.

## Stationarity of the Coulomb fit

Let $\tilde\sigma$ be the Coulomb fit and displace it to $\tilde\sigma+t\eta$, with $\eta$ in the auxiliary space. The residual becomes $\Delta\sigma-t\eta$. Since $(\eta|\Delta\sigma)=0$,

$$(\Delta\sigma-t\eta|\Delta\sigma-t\eta)=(\Delta\sigma|\Delta\sigma)+t^2(\eta|\eta).$$

Thus $R$ falls by $t^2(\eta|\eta)$, and the Coulomb fit gives the smallest robust self-repulsion error available in that space. The simple estimate changes by $2t(\eta|\tilde\sigma)+t^2(\eta|\eta)$, which generally begins at first order.

Take $\eta$ as the overlap fit minus the Coulomb fit of the valence density. Going from $t=0.1$ to $t=0.2$ changes the shift of $R$ from $-0.158$ to $-0.631\ \mu E_h$, a factor of four. The shift of $S$ goes from 1763.1 to 3526.5 $\mu E_h$, a factor of two.

## Implementation

For all orbital pairs, let $B$ hold the three-centre Coulomb integrals, with pairs as rows and auxiliary functions as columns. Let each column of $C$ hold the fit coefficients of one pair. Equation (2) becomes

$$R=BC+C^TB^T-C^TGC .$$

Dividing the last term equally between the first two gives a form with one intermediate:

$$R=C^TW+W^TC,\qquad W=B^T-\tfrac12GC .$$

Expanding the products reproduces the previous expression, because $G$ is symmetric. A fit in another metric needs its own two- and three-centre integrals to obtain $C$, but $B$ and $G$ here must remain Coulomb integrals.

Equation (7) is a practical criterion for using the simple formula. Compute $r=b-Gc$ over the union of the fitting domains. If $(c^\sigma)^Tr^\rho+(c^\rho)^Tr^\sigma$ is not negligible at the accuracy required, use $R$.

Robustness does not guarantee a positive integral matrix. For equal fits, (3) gives

$$R=(\rho|\rho)-(\Delta\rho|\Delta\rho),$$

which is negative if the residual repels itself more strongly than the original density does. Such a fit is worse, in the Coulomb measure, than $\tilde\rho=0$. An overlap fit does not exclude this, since it minimizes another quantity. In the LiF example, the robust matrix over all $23^2$ ordered products of basis orbitals, fitted in the overlap metric, has a lowest eigenvalue of $-0.036\ E_h$. Some combination of orbital products is therefore assigned a negative self-repulsion. An algorithm that needs a positive semidefinite matrix, such as a Cholesky factorization, cannot rely on $R$ in this case. For unconstrained Coulomb fits in one space, $R=(\tilde\rho|\tilde\rho)\ge0$, and the difficulty does not arise.
